\section*{Oxide capacitance of a gate-all-around silicon nanowire}

\section{Problem}

A long silicon wire of circular cross-section has a core radius $R=3$ nm. It is covered by a uniform layer of SiO$_2$ of thickness $t=1$ nm and relative permittivity $\varepsilon_r=3.9$, and a metal gate surrounds the oxide. Treat the silicon surface as a conductor that carries all the charge of the wire.

\begin{enumerate}
\item Find the capacitance per unit length between wire and gate, in fF/$\mu$m.
\item How good is the flat-plate formula here, and how strongly does the answer depend on $t$?
\item With 0.50 V across the oxide, find the number of electrons per micrometre and the largest oxide field. Is the oxide safe from breakdown and from leakage?
\end{enumerate}

Charges and voltages are given as magnitudes. The wire is long compared with $t$, so fringing fields at its ends are left out.

\section{Hints}

\begin{enumerate}
\item The radius 3 nm belongs to the silicon. Where does the oxide begin, and where does it end?
\item Put a charge $\lambda$ per unit length on the wire. By symmetry the field is radial. Which closed surface makes Gauss's law easy to use?
\item The field changes across the oxide, so the voltage is an integral and not field times thickness.
\item For the flat-plate comparison, the area per unit length could be taken at the inner, the mean or the outer radius. Bound the integral of $1/r$ between its smallest and largest integrand.
\item Useful conversions are $1\ \mathrm{fF}/\mu\mathrm{m}=10^{-9}$ F/m and $1\ \mathrm{V/nm}=10\ \mathrm{MV/cm}$.
\end{enumerate}

\section{Full solution}

\subsection{The capacitance}

Let $\varepsilon=\varepsilon_0\varepsilon_r$. Take a closed cylinder of radius $r$ and length $L$, coaxial with the wire, with $R<r<R+t$. The field is radial, so no flux leaves through the flat ends. On the curved side, of area $2\pi rL$, the field has the same magnitude $E(r)$ everywhere. The enclosed charge is $\lambda L$, and the oxide itself is taken as free of charge. Gauss's law gives
\begin{equation}
\varepsilon E(r)\,2\pi rL=\lambda L
\quad\Longrightarrow\quad
E(r)=\frac{\lambda}{2\pi\varepsilon r}.
\label{field}
\end{equation}
The voltage across the oxide is the integral of this field from the silicon surface to the gate:
\begin{equation}
V=\int_R^{R+t}\frac{\lambda}{2\pi\varepsilon r}\,dr
=\frac{\lambda}{2\pi\varepsilon}\bigl[\ln(R+t)-\ln R\bigr]
=\frac{\lambda}{2\pi\varepsilon}\ln\!\left(1+\frac tR\right).
\label{voltage}
\end{equation}
The capacitance per unit length is the charge per unit length divided by the voltage:
\begin{equation}
C_{\rm ox}=\frac{\lambda}{V}=\frac{2\pi\varepsilon_0\varepsilon_r}{\ln(1+t/R)}.
\label{cox}
\end{equation}
The logarithm contains only the ratio $t/R$, so both lengths may stay in nanometres. With $\varepsilon_0=8.8542\times10^{-12}$ F/m,
\begin{align}
2\pi\varepsilon_0\varepsilon_r&=2.1697\times10^{-10}\ \mathrm{F/m},\\
\ln(1+1/3)&=0.28768,\\
C_{\rm ox}&=\frac{2.1697\times10^{-10}}{0.28768}\ \mathrm{F/m}
=7.54\times10^{-10}\ \mathrm{F/m}
=0.754\ \mathrm{fF}/\mu\mathrm{m}.
\end{align}

This can be tested without assuming a radial field. Place 60 parallel line charges inside the wire and 60 outside the inner gate surface, and adjust their strengths until the wire boundary is at 1 V and the gate boundary at zero. The summed strength of the inner charges then gives 0.7542 fF/$\mu$m, in agreement with (\ref{cox}) to all the digits shown. The same solution gives 0.464 V halfway through the oxide, as does the logarithmic potential, $\ln(4/3.5)/\ln(4/3)=0.464$. The value is below 0.5 V because the field is stronger in the inner half.

\subsection{Flat plates and the oxide thickness}

In the range of integration $1/r$ lies between $1/(R+t)$ and $1/R$, so
\begin{equation}
\frac{t}{R+t}<\ln\!\left(1+\frac tR\right)<\frac tR.
\end{equation}
Dividing $2\pi\varepsilon$ by each member reverses the inequalities:
\begin{equation}
\frac{2\pi\varepsilon R}{t}<C_{\rm ox}<\frac{2\pi\varepsilon(R+t)}{t}.
\end{equation}
The left side is a flat capacitor with the inner circumference as its width, and the right side uses the outer one. They give 0.651 and 0.868 fF/$\mu$m, which are 14\% below and 15\% above $C_{\rm ox}$.

The mean radius $R+t/2$ does much better. To see why, define $x=t/(2R+t)$. Then
\begin{equation}
1+x=\frac{2(R+t)}{2R+t},\qquad
1-x=\frac{2R}{2R+t},\qquad
\frac{1+x}{1-x}=1+\frac tR .
\end{equation}
The flat capacitor of mean width has $C_{\rm mean}=2\pi\varepsilon(R+t/2)/t$. Since $t/(R+t/2)=2x$, this is $C_{\rm mean}=2\pi\varepsilon/(2x)$, and
\begin{equation}
\frac{C_{\rm mean}}{C_{\rm ox}}
=\frac{1}{2x}\ln\frac{1+x}{1-x}
=\frac{1}{2x}\left(2x+\frac{2x^3}{3}+\dots\right)
=1+\frac{x^2}{3}+\dots
\end{equation}
There is no term linear in $x$. Here $x=1/7$, so the predicted excess is $1/147=0.68\%$. The computed value, 0.759 fF/$\mu$m, is high by 0.69\%. For $t\ll R$ all three flat-plate forms merge with (\ref{cox}). For $t\gg R$ they fail: the true capacitance falls as the inverse of a logarithm, whereas the inner form falls as $1/t$ and the other two level off at constant values.

For the dependence on thickness, hold $R$ fixed and differentiate $\ln C_{\rm ox}=\ln(2\pi\varepsilon)-\ln[\ln(1+t/R)]$. The inner logarithm has the derivative $1/(R+t)$, so
\begin{equation}
\frac{1}{C_{\rm ox}}\frac{dC_{\rm ox}}{dt}
=-\frac{1}{(R+t)\ln(1+t/R)} .
\end{equation}
A change of 0.1 nm therefore shifts the capacitance by about $0.1/(4\times0.28768)=8.7\%$ to first order. The full formula gives 0.827 fF/$\mu$m at $t=0.9$ nm and 0.695 fF/$\mu$m at $t=1.1$ nm. Already the second digit of $C_{\rm ox}$ thus describes the stated geometry, not a real film whose thickness is known to 0.1 nm. Such a film is also only a few atomic layers thick, so using the bulk permittivity is itself an assumption.

\subsection{Charge, field and leakage}

At 0.50 V across the oxide the line charge is
\begin{equation}
\lambda=C_{\rm ox}V=0.7542\times0.50=0.377\ \mathrm{fC}/\mu\mathrm{m}.
\end{equation}
Division by the elementary charge $q=1.602\times10^{-19}$ C gives about 2350 electrons per micrometre.

Equation (\ref{field}) shows that the field is largest at the silicon surface. Replacing $\lambda$ by $C_{\rm ox}V$ gives
\begin{equation}
E(R)=\frac{V}{R\ln(1+t/R)}
=\frac{0.50\ \mathrm V}{3\ \mathrm{nm}\times0.28768}
=0.579\ \mathrm{V/nm}=5.79\ \mathrm{MV/cm}.
\end{equation}
At the gate the field is smaller by the factor $R/(R+t)=3/4$, which gives 4.35 MV/cm. The peak is 0.58 of a rough SiO$_2$ breakdown field of 10 MV/cm, so immediate breakdown is not expected on this rough criterion. The comparison says nothing about long-term wear.

Leakage is a separate matter, because electrons can tunnel through 1 nm of oxide. Let $\mu_s$ be the energy of the Fermi level above the conduction-band edge at the silicon surface. The second variation below gives $\mu_s\approx0.43$ eV at this charge. With a rough band offset of 3.1 eV, an electron at the Fermi level sees the barrier
\begin{equation}
W(r)=3.1\ \mathrm{eV}-\mu_s-qV\,\frac{\ln(r/R)}{\ln(1+t/R)} .
\end{equation}
The last term is the fall of the electron's potential energy towards the positive gate. The WKB transmission, with a rough tunnelling mass $m_{\rm tun}=0.4\,m_0$, where $m_0$ is the free-electron mass, is
\begin{equation}
T=\exp\!\left[-2\int_R^{R+t}\frac{\sqrt{2m_{\rm tun}W(r)}}{\hbar}\,dr\right]
=4\times10^{-5}.
\end{equation}
The electrons are taken to strike the wall at the rate $\nu=v/(2R)$. The speed $v$ is that of an electron whose kinetic energy equals the lowest level of the uncharged wire, 78 meV, with a mass of $0.315\,m_0$. This gives $\nu=5\times10^{13}$ s$^{-1}$. The choice is crude: in the charged wire the electrons are pushed towards the wall and confined more tightly, which raises the rate, and $\mu_s$ is taken from a model with impenetrable walls. The charge per silicon surface area is $\lambda/(2\pi R)=2.0\times10^{-6}$ C/cm$^2$, so
\begin{equation}
J\approx\frac{\lambda}{2\pi R}\,\nu T\approx4\times10^{3}\ \mathrm{A/cm^2}.
\end{equation}
This is an order of magnitude at best, since $T$ depends exponentially on thickness, barrier and mass. It does show that an oxide can stay below its breakdown field and still leak heavily.

\section{Variation 1: the wire is off centre}

\textbf{Question.} The wire axis is displaced by $d=0.2$ nm from the gate axis, with both radii unchanged. What is the new capacitance?

\textbf{Solution.} Write $a=R$ and $b=R+t$. Put line charges $+\lambda$ and $-\lambda$ at $x=+f$ and $x=-f$, and let $r_1$ and $r_2$ be the distances from them. The potential is $(\lambda/2\pi\varepsilon)\ln(r_2/r_1)$. Consider a circle of radius $\rho$ centred at $x=c>0$ with $c^2-\rho^2=f^2$. On it $x^2+y^2=2cx-f^2$, and therefore
\begin{align}
r_1^2&=x^2+y^2-2fx+f^2=2x(c-f),\\
r_2^2&=x^2+y^2+2fx+f^2=2x(c+f).
\end{align}
The ratio $r_2/r_1$ is constant, so the circle is an equipotential. Set $c=\rho\cosh u$ and $f=\rho\sinh u$, which satisfies the condition on $c$. Then $(r_2/r_1)^2=(c+f)/(c-f)=e^{2u}$, and the potential on the circle is $\lambda u/(2\pi\varepsilon)$.

Let the wire and the gate be two such circles with the same $f$, with centres $c_a$ and $c_b$ and parameters $u_a>u_b$. The charge $+\lambda$ lies inside the wire and $-\lambda$ outside the gate circle, so the oxide is free of charge, as required. The voltage is $V=\lambda(u_a-u_b)/(2\pi\varepsilon)$, and
\begin{equation}
\cosh(u_a-u_b)=\cosh u_a\cosh u_b-\sinh u_a\sinh u_b=\frac{c_ac_b-f^2}{ab}.
\end{equation}
From $d^2=(c_a-c_b)^2=a^2+b^2+2f^2-2c_ac_b$ it follows that $c_ac_b-f^2=(a^2+b^2-d^2)/2$. Hence
\begin{equation}
C=\frac{2\pi\varepsilon}{\operatorname{arcosh}\!\left(\dfrac{a^2+b^2-d^2}{2ab}\right)} .
\end{equation}
At $d=0$ the argument is $\tfrac12(b/a+a/b)=\cosh[\ln(b/a)]$, which returns (\ref{cox}). Here the argument is $(9+16-0.04)/24=1.040$, and $C=0.770$ fF/$\mu$m, a rise of 2\%. The line-charge calculation, repeated for the displaced wire, agrees. Only $d^2$ enters, so for the capacitance a small displacement matters less than an equal change of thickness all round. This does not hold for the peak field. At the narrowest point the oxide is $t-d=0.8$ nm thick, and the field there is close to that of a uniform 0.8 nm film, $0.50\ \mathrm V/[3\ \mathrm{nm}\times\ln(1+0.8/3)]\approx7.0$ MV/cm instead of 5.79.

\section{Variation 2: the electrons are not at the surface}

\textbf{Question.} In a semiconductor wire the electrons spread through the core, and the Fermi level must rise to add more of them. What gate capacitance results at the line charge found above?

\textbf{Solution.} Going from the silicon surface to the gate, the electron's potential energy falls by $qV_{\rm ox}$, where $V_{\rm ox}=\lambda/C_{\rm ox}$. The band offset and the gate work function add a constant. The gate voltage $V_g$ is the difference of the two Fermi levels divided by $q$, so
\begin{equation}
V_g=\frac{\lambda}{C_{\rm ox}}+\frac{\mu_s}{q}+\text{constant}.
\end{equation}
The relation between $V_g$ and $\lambda$ is no longer linear, so the useful quantity is the differential capacitance $C_g=d\lambda/dV_g$:
\begin{equation}
\frac1{C_g}=\frac{dV_g}{d\lambda}=\frac1{C_{\rm ox}}+\frac1{C_s},
\qquad
\frac1{C_s}=\frac1q\frac{d\mu_s}{d\lambda}.
\end{equation}
If $\mu_s$ rises with $\lambda$, then $C_g<C_{\rm ox}$.

The value of $C_s$ needs the electron states. It was found from a self-consistent Schr\"odinger--Poisson calculation in the mean-field (Hartree) approximation at 300 K, for a wire along [100] with impenetrable walls and a silicon permittivity of 11.7. The rough masses are $0.19\,m_0$ and $0.92\,m_0$. Four of the six conduction valleys have unequal masses in the cross-section, and these were replaced by the average $2/(1/0.19+1/0.92)=0.315$, in units of $m_0$. Exchange, correlation and nonparabolic bands are left out. So is the penetration of the wave functions into the oxide, which lets the charge sit nearer the gate, lowers $\mu_s$ and raises $C_g$; the second digit of $C_g$ below therefore belongs to the model.

The mean distance of the electrons from the axis is 1.6 nm, well inside the 3 nm radius assumed in the classical problem. The model gives $C_s\approx1.3$ fF/$\mu$m, and
\begin{equation}
C_g=\left(\frac1{0.754}+\frac1{1.3}\right)^{-1}\mathrm{fF}/\mu\mathrm{m}
=0.48\ \mathrm{fF}/\mu\mathrm{m}.
\end{equation}
This is 64\% of $C_{\rm ox}$. Replacing the averaged mass by $0.19\,m_0$ or $0.92\,m_0$, with everything else unchanged, gives 0.45 or 0.54 fF/$\mu$m. The reduction from 0.75 fF/$\mu$m is thus several times larger than the change in $C_g$ caused by this choice of mass.

\textbf{The real case.} A core 6 nm across is in the range of research nanowire transistors. A gate insulator of pure SiO$_2$ only 1 nm thick is leaky, as estimated above, and advanced transistors instead use a thin SiO$_2$-like layer under a thicker oxide of higher permittivity. For the capacitance, the assumption that all the charge sits at the silicon surface is a poor one: within the model used here, dropping it lowers the result from 0.75 to about 0.5 fF/$\mu$m. The classical number describes the oxide and should not be used as the whole gate capacitance of so thin a wire. The material values used on this sheet are listed in the numerical output below.

\section*{Computed results}
\begin{verbatim}
Silicon radius: 3.0 nm
Oxide thickness: 1.0 nm
Oxide relative permittivity: 3.9
Vacuum permittivity: 8.8542e-12 F/m
ln(1+t/R): 0.28768
2 pi eps0 eps_ox: 2.1697e-10 F/m
Oxide capacitance: 7.5419e-10 F/m
Oxide capacitance: 0.7542 fF/um
Line-charge numerical capacitance: 0.7542 fF/um
Potential at mid-oxide, wire 1 V: 0.4642 V
Capacitance per silicon surface: 4.001 uF/cm2
Flat plate, inner circumference: 0.6509 fF/um
Flat plate, mean circumference: 0.7594 fF/um
Flat plate, outer circumference: 0.8679 fF/um
Inner-plate error: -13.70 %
Mean-plate error: 0.69 %
Outer-plate error: 15.07 %
Series estimate of mean-plate error: 0.68 %
Capacitance at t=0.9 nm: 0.8270 fF/um
Capacitance at t=1.1 nm: 0.6946 fF/um
Wire offset: 0.2 nm
Off-centre capacitance: 0.7696 fF/um
Off-centre change: 2.05 %
Voltage across oxide: 0.50 V
Line charge: 0.3771 fC/um
Electron line density: 2354 per um
Oxide field at wire: 5.79 MV/cm
Oxide field at gate: 4.35 MV/cm
Rough breakdown field: 10 MV/cm
Peak field / rough breakdown: 0.58
Temperature: 300 K; kT: 25.85 meV
Silicon relative permittivity: 11.7
Silicon masses mt, ml: 0.19, 0.92 m0
Average cross-section mass: 0.315 m0
Lowest uncharged level: 77.7 meV
Fermi level above surface edge: 0.429 eV
Central band edge above surface: 0.410 eV
Mean electron radius: 1.62 nm
Semiconductor capacitance: 1.343 fF/um
Estimated gate capacitance: 0.483 fF/um
Gate / oxide capacitance: 0.640
Gate capacitance, light mass: 0.447 fF/um
Gate capacitance, heavy mass: 0.540 fF/um
Rough oxide barrier: 3.1 eV
Rough tunnelling mass: 0.4 m0
WKB transmission: 4.3e-05 (no unit)
Attempt rate: 4.9e+13 1/s
Rough tunnelling current: 4e+03 A/cm2
\end{verbatim}
